\section*{Width of the Crystal–Amorphous Transition in the Multiple-Hit Model}

\section{A transition that sharpens as its hit spread grows}

Consider a layer amorphized by ions, in which a point loses its crystal order after $M$ hits. In the example below the edge of the layer has a one-sigma width of 13.7 nm for $M=4$. If $M$ is raised to 256, and the fluence is raised in proportion so that the edge stays at the same depth, the width falls to 1.69 nm. Yet the standard deviation of the number of hits received by points at the edge depth, where the mean is $M$, grows from 2 to 16. The two trends are compatible because the depth gradient of the hit number grows faster than its statistical spread.

Let $m+1=M$ be the required number of hits, $z$ the depth, $\Phi$ the fluence and $\sigma(z)$ the area damaged by one ion at depth $z$. The mean hit number is
\begin{equation}
n(z)=\Phi\sigma(z).
\end{equation}

\paragraph{Assumptions.}
(i) Ions land independently and uniformly over a wide surface. (ii) All hits count equally, and none is undone. (iii) A point is crystalline with fewer than $M$ hits and amorphous otherwise. (iv) The edge lies on a flank where $n$ decreases with depth, at the depth $z_*$ defined by $n(z_*)=M$. (v) As $M$ varies, $z_*$ and the profile shape stay fixed:
\begin{equation}
n(z)=M g(z),\qquad g(z_*)=1,\qquad g'(z_*)<0,
\end{equation}
where $g$ does not depend on $M$ and has five continuous derivatives near $z_*$. For a given $\sigma(z)$, this means that $\Phi$ is proportional to $M$. A rising flank is treated by reversing the depth axis.

Let $f(z)$ be the amorphous fraction averaged over the plane at depth $z$, and let $\mathcal N(x)$ be the standard normal distribution function. The width is defined by
\begin{equation}
W=\frac{z_+-z_-}{2},\quad f(z_-)=\mathcal N(1)=0.8413,\quad f(z_+)=\mathcal N(-1)=0.1587 .
\end{equation}
For a normal edge this is one standard deviation.

\paragraph{Theorem.} Under these assumptions, as $M\to\infty$,
\begin{equation}
W=W_0\left[1+\frac{c}{M}+O(M^{-2})\right],\qquad
W_0=\frac{\sqrt{m+1}}{|n'(z_*)|},
\label{main}
\end{equation}
\begin{equation}
c=-\frac16+\frac{3g''^2-g'g'''}{6g'^4}\bigg|_{z_*}.
\label{c}
\end{equation}

The definition of width matters: other conventions multiply the leading term by a constant, as shown below.

\section{Hit statistics}

\paragraph{Lemma 1.} The amorphous fraction is
\begin{equation}
f=1-\sum_{k=0}^{m}e^{-n}\frac{n^k}{k!},\qquad
\frac{df}{dn}=e^{-n}\frac{n^m}{m!}.
\label{fraction}
\end{equation}
Regarded as a probability density in $n$, $df/dn$ has mean $M$ and variance $M$ for every integer $M\ge1$.

\paragraph{Proof.} Let $N=\Phi A$ ions land on an area $A$. Each covers a chosen point with probability $p=\sigma/A=n/N$. The probability of $k$ hits is therefore
\begin{equation}
\binom Nk\left(\frac nN\right)^k\left(1-\frac nN\right)^{N-k}
\longrightarrow \frac{n^k}{k!}e^{-n}\qquad(N\to\infty),
\end{equation}
because $N(N-1)\cdots(N-k+1)/N^k\to1$ and $(1-n/N)^{N-k}\to e^{-n}$. Subtracting the probabilities of $0,\ldots,m$ hits from one gives $f$.

For $k\geq1$,
\begin{equation}
\frac{d}{dn}\left(e^{-n}\frac{n^k}{k!}\right)
=e^{-n}\left[\frac{n^{k-1}}{(k-1)!}-\frac{n^k}{k!}\right],
\end{equation}
while the $k=0$ term gives $-e^{-n}$. In the sum neighbouring terms cancel and $-e^{-n}n^m/m!$ remains. The minus sign in front of the sum makes $df/dn$ positive. Its moments are
\begin{equation}
\int_0^\infty n^r e^{-n}\frac{n^m}{m!}\,dn=\frac{(m+r)!}{m!}.
\end{equation}
Thus the mean is $m+1$, and the variance is $(m+2)(m+1)-(m+1)^2=m+1$. $\square$

The density describes a waiting process. As fluence accumulates, $n$ acts as a clock, and a point transforms when its $M$th hit arrives. The waits between hits are independent with mean and variance one, so their variances add to $M$. If $n$ were linear in depth across the whole edge, the standard deviation in depth would be $\sqrt M/|n'|$ even for small $M$. Large $M$ makes the edge nearly normal and, when the profile is curved, the gradient nearly constant across it.

\section{The edge expressed in hit number}

\paragraph{Lemma 2.} Let $n_x$ be the hit number at which $f=\mathcal N(x)$. For fixed $x$,
\begin{equation}
n_x=M+x\sqrt M+\frac{x^2-1}{3}+\frac{x^3-7x}{36\sqrt M}
+\frac{q(x)}{M}+O(M^{-3/2}),
\label{quantile}
\end{equation}
where $q$ is an even polynomial.

\paragraph{Proof.} Differentiating $f(n_x)=\mathcal N(x)$ with respect to $x$ gives
\begin{equation}
e^{-n_x}\frac{n_x^{M-1}}{\Gamma(M)}\frac{dn_x}{dx}
=\frac{e^{-x^2/2}}{\sqrt{2\pi}} .
\label{transport}
\end{equation}
Set $\epsilon=M^{-1/2}$ and $n_x=M(1+u)$. Then $dn_x/dx=Mu'=\sqrt M\,(u'/\epsilon)$, where primes in this proof mean $d/dx$. Stirling's series supplies the constant
\begin{equation}
(M-1)\ln M-M+\tfrac12\ln M-\ln\Gamma(M)
=-\tfrac12\ln(2\pi)-\frac1{12M}+O(M^{-3}).
\end{equation}
The logarithm of (\ref{transport}) becomes
\begin{equation}
\frac{\ln(1+u)-u}{\epsilon^2}-\ln(1+u)
+\ln\frac{u'}{\epsilon}+\frac{x^2}{2}-\frac{\epsilon^2}{12}=O(\epsilon^6).
\label{logs}
\end{equation}
Insert $u=\epsilon x+\epsilon^2a+\epsilon^3b+\epsilon^4q$. Through order $\epsilon^2$ the three logarithmic parts are
\begin{align}
\frac{\ln(1+u)-u}{\epsilon^2}&=-\frac{x^2}{2}
+\epsilon\left(\frac{x^3}{3}-xa\right)\nonumber\\
&\quad+\epsilon^2\left(-\frac{a^2}{2}-xb+x^2a-\frac{x^4}{4}\right),\\
-\ln(1+u)&=-\epsilon x+\epsilon^2\left(\frac{x^2}{2}-a\right),\\
\ln(u'/\epsilon)&=\epsilon a'+\epsilon^2\left(b'-\frac{a'^2}{2}\right).
\end{align}
The terms $\pm x^2/2$ of order one cancel. At order $\epsilon$,
\begin{equation}
a'-xa=x-\frac{x^3}{3},\qquad a=\frac{x^2-1}{3}.
\end{equation}
At order $\epsilon^2$,
\begin{align}
b'-xb&=\frac{a^2}{2}-x^2a+\frac{x^4}{4}-\frac{x^2}{2}
+a+\frac{a'^2}{2}+\frac1{12}\nonumber\\
&=\frac{-x^4+10x^2-7}{36},\qquad b=\frac{x^3-7x}{36}.
\end{align}
Substitution confirms both solutions.

The next order has the form $q'-xq=r(x)$. Equation (\ref{logs}) is unchanged when $\epsilon$ and $x$ both change sign, so $r$ is an odd polynomial. The map $q\mapsto q'-xq$ takes even polynomials of degree at most $2k$ to odd ones of degree at most $2k+1$. Both spaces have dimension $k+1$, and a nonzero $q$ cannot map to zero because the leading term of $-xq$ survives. Hence an even polynomial $q$ exists.

It remains to bound the error. Call the truncated series $\nu(x)$. For $|x|\le\ln M$ it is increasing when $M$ is large, and it satisfies (\ref{transport}) with a relative error at most $\epsilon^4$ times a polynomial in $|x|$. Integration against the normal density gives an $O(\epsilon^4)$ error in the probability between any two points of this interval. The whole interval therefore contains probability $1-O(\epsilon^4)$ in both descriptions. The probability left outside is non-negative on each side, so each tail is also $O(\epsilon^4)$. Consequently $f(\nu(x))=\mathcal N(x)+O(\epsilon^4)$. Near a fixed $x$ the density $df/dn$ is of order $M^{-1/2}$, and dividing by it turns the probability error into an error $O(M^{-3/2})$ in $n$. $\square$

The leading terms give the normal edge
\begin{equation}
f\simeq\frac12\left[1+\operatorname{erf}\left(\frac{n-M}{\sqrt{2M}}\right)\right].
\end{equation}
At $x=\pm1$ the term $(x^2-1)/3$ vanishes. Half the difference of the two hit numbers is $\sqrt M[1-1/(6M)+O(M^{-2})]$, because the even term $q/M$ cancels.

\section{From hit number to depth}

\paragraph{Proof of the theorem.} Put $t=z-z_*$ and $\delta=n/M-1=g(z)-1$. With $g_k$ the $k$th derivative at $z_*$,
\begin{equation}
\delta=g_1t+\frac{g_2}{2}t^2+\frac{g_3}{6}t^3+O(t^4).
\end{equation}
Write the inverse as $t=\alpha\delta+\beta\delta^2+\gamma\delta^3+\lambda\delta^4+O(\delta^5)$. Matching powers of $\delta$ gives
\begin{align}
g_1\alpha&=1,&\alpha&=\frac1{g_1},\\
g_1\beta+\frac{g_2\alpha^2}{2}&=0,&
\beta&=-\frac{g_2}{2g_1^3},\\
g_1\gamma+g_2\alpha\beta+\frac{g_3\alpha^3}{6}&=0,&
\gamma&=\frac{3g_2^2-g_1g_3}{6g_1^5}.
\end{align}
By Lemma 2 the two levels lie at $\delta_\pm=\pm s+r$, with
\begin{equation}
s=\epsilon-\frac{\epsilon^3}{6}+O(\epsilon^5),\qquad r=O(\epsilon^4).
\end{equation}
Half the difference of the corresponding depths is
\begin{align}
\frac{t(\delta_+)-t(\delta_-)}{2}
&=\alpha s+2\beta sr+\gamma(s^3+3sr^2)+O(\epsilon^5)\nonumber\\
&=\alpha\epsilon\left[1+\epsilon^2\left(-\frac16+\frac{\gamma}{\alpha}\right)
+O(\epsilon^4)\right].
\end{align}
The quadratic term moves both levels the same way at leading order, so it drops out of the width. The quartic term contributes beyond the stated order because $r$ is small. On the falling flank $\alpha<0$, and the larger hit number lies at the smaller depth. Taking the absolute value gives $W$. Finally, $|\alpha|\epsilon=1/(\sqrt M|g_1|)=\sqrt M/|n'(z_*)|=W_0$, and $\gamma/\alpha$ is the fraction in (\ref{c}). $\square$

Since $n'(z_*)=M\sigma'(z_*)/\sigma(z_*)$, the leading width can also be written
\begin{equation}
W_0=\frac{1}{\sqrt M\,|d\ln\sigma/dz|_{z_*}} .
\label{fixed}
\end{equation}
At fixed interface depth the hit spread grows as $\sqrt M$, the gradient as $M$, and the depth width falls as $M^{-1/2}$. This explains the opening numbers.

\paragraph{Other widths.} For a normal edge the 10--90 \% width is $2\times1.2816\,W_0=2.563W_0$. The inverse maximum slope is $\sqrt{2\pi}\,W_0=2.507W_0$, since a normal density peaks at $1/\sqrt{2\pi}$ divided by its standard deviation. The numerical ratios at $M=256$ are 2.564 and 2.507.

\section{Profile shapes and the loss of the transition}

\paragraph{Exponential flank.} If $g=e^{-(z-z_*)/L}$, then $g'=-1/L$, $g''=1/L^2$ and $g'''=-1/L^3$. Therefore
\begin{equation}
W_0=\frac L{\sqrt M},\qquad c=-\frac16+\frac{3-1}{6}=\frac16.
\end{equation}

\paragraph{Gaussian flank.} Let $\sigma=\sigma_p e^{-(z-z_p)^2/(2w^2)}$, let $n_p=\Phi\sigma_p$ and let $v=(z_*-z_p)/w$. The condition $n(z_*)=M$ gives $v=\sqrt{2\ln(n_p/M)}$. At the interface $g'=-v/w$, $g''=(v^2-1)/w^2$ and $g'''=-(v^3-3v)/w^3$. Hence
\begin{equation}
W_0=\frac{w}{v\sqrt M},\qquad
c=-\frac16+\frac{2v^4-3v^2+3}{6v^4}
=\frac{v^4-3v^2+3}{6v^4}.
\label{gauss}
\end{equation}
The numerator follows from $3(v^2-1)^2-v(v^3-3v)$.

For fixed $M$, a higher fluence increases $v$: the deep edge moves further from the surface and $W_0$ falls slowly. In the opposite limit $v\to0$ the gradient vanishes, $W_0$ diverges and $c\simeq1/(2v^4)$. The expansion then fails unless $Mv^4\gg1$. For a general profile the first correction, $c/M$, is small when
\begin{equation}
\frac{\sqrt M|n''|}{n'^2}\ll1,\qquad
\frac{M|n'''|}{|n'|^3}\ll1,
\end{equation}
besides $M\gg1$. These conditions do not limit the later terms, which contain higher derivatives: the profile must also stay close to its cubic Taylor polynomial across the edge. The flank must also contain both levels used to define $W$.

\section{Silicon ions in quartz}

Take silicon ions of about 100 keV in crystalline quartz, SiO$_2$. Rough parameters are $z_p=80$ nm, $w=45$ nm and $\sigma_p=8$ nm$^2$. The required hit number $M=4$ is assumed, and $\Phi=2\times10^{14}$ cm$^{-2}=2$ nm$^{-2}$. The peak mean hit number is $n_p=2\times8=16$. For the deep edge,
\begin{align}
z_*&=80+45\sqrt{2\ln(16/4)}=154.93\ \mathrm{nm},\\
n'(z_*)&=-4\,\frac{154.93-80}{45^2}=-0.1480\ \mathrm{nm^{-1}},\\
W_0&=\frac{\sqrt4}{0.1480}=13.51\ \mathrm{nm}.
\end{align}
Here $v^2=2\ln4=2.773$, so (\ref{gauss}) gives $c=0.0514$. The corrected value is $13.513(1+0.0514/4)=13.69$ nm, which agrees with the width found by solving for the two levels of $f$. For these inputs the model thus gives $W\approx13.7$ nm, or $1.37\times10^{-6}$ cm. The digits belong to the assumed Gaussian and the assumed $M$. By (\ref{fixed}) the width is inversely proportional to the logarithmic slope of the deep flank, here 0.037 nm$^{-1}$, so a real profile with a steeper or flatter flank changes it in proportion.

The leading formula is 1.3 \% low relative to the numerical width although $M$ is only four. This accuracy depends on the profile: in $c$ the statistical term $-0.167$ offsets about three quarters of the profile term $+0.218$. It does not mean that the edge is symmetric about $z_*$. By (\ref{quantile}), half the material is amorphous near $n=M-1/3$, which lies deeper by about $1/(3\times0.1480)=2.25$ nm. The numerical half-amorphous depth is 157.21 nm, a shift of 2.28 nm.

The hit law was also tested by placing ions at random on a square of side 400 nm and counting, at 10\,000 points, how many damage zones covered each point. At the depths where the formula gives fractions 0.8413 and 0.1587, the counts gave 0.8434 and 0.1654. The larger difference, 0.0067, is 1.8 standard errors.

At fixed interface depth the ratio $W/W_0$ falls from 1.0129 at $M=4$ to 1.0032 at $M=16$ and 1.0002 at $M=256$. The last case tests the limit and is not a proposal for quartz. With the same damage per hit it would demand 64 times the fluence and 64 times the energy per atom.

Doubling the fluence at $M=4$ gives $W_0=45/(2\sqrt{2\ln8})=11.0$ nm and a numerical width of 11.2 nm. Lowering it to $6\times10^{13}$ cm$^{-2}$ gives $n_p=4.8$. The formula then returns 37.3 nm, but even at the damage peak the amorphous fraction is 0.706. The level 0.8413 is never reached, and no width $W$ exists.

\section{What the model omits in the real case}

A peak damage energy of 450 eV/nm per ion, again a rough value, corresponds to
\begin{equation}
\frac{M\times450}{8\times79.7}=2.82\ \mathrm{eV/atom}
\end{equation}
for four hits, with 79.7 atoms per nm$^3$. This energy is proportional to the rough peak value and is uncertain by tens of per cent. The Gaussian is used for the deep edge; near the surface it is a crude description. Real damage profiles are skewed, and the slope of their deep flank can differ from that of this Gaussian by tens of per cent. The numbers below show how the example responds to assumed strengths of neglected effects, each taken separately. They are not predictions for a given quartz wafer.

\paragraph{Unequal hits.} Real cascades do not deposit equal damage. Suppose the damage per hit is exponentially distributed with mean one, and the threshold is $m$. Successive damage sums are then points of a unit-rate Poisson process. The number lying below the threshold is Poisson with mean $m$, and the next hit crosses it. The required number of hits is $J=1+K$, with $K$ Poisson of mean $m$. For given $J$, the waiting value of $n$ has mean and variance $J$. The total mean and variance are therefore
\begin{equation}
\langle J\rangle=m+1=M,\qquad
\langle J\rangle+\operatorname{Var}J=(m+1)+m=2M-1.
\end{equation}
The leading width is multiplied by $\sqrt{(2M-1)/M}$, which tends to $\sqrt2$ and does not disappear at large $M$. For $M=4$ the factor is 1.32, giving 17.9 nm from $W_0$. Its departure from $\sqrt2$ is of order $1/M$, the same order as the skewness and curvature corrections left out here, so only $\sqrt2$ is fixed by this argument; $\sqrt2\,W_0=19.1$ nm. The numerical quantile width is 19.2 nm, 40 \% above the equal-hit result. Of the effects sized here, this one changes the width most.

\paragraph{Swelling.} With rough densities of 2.65 g/cm$^3$ for quartz and 2.25 g/cm$^3$ for the amorphous phase, the volume grows by 17.8 \%. If all the growth is along the depth, each layer stretches in proportion to its amorphous fraction. The mean fraction across the edge is near one half, so $W$ grows by about 9 \%, to 14.9 nm. The midpoint, measured from the raised surface, moves much more: from 157 to 183 nm.

\paragraph{Channelling, electronic loss, recovery and sputtering.} If 5 \% of the ions are channelled and have a damage profile stretched twofold in depth from the surface and halved in height, $W$ becomes 15.1 nm. If 10 \% of the electronic energy loss acts as damage, it becomes 13.4 nm. This assumes a loss that is nearly constant near the surface and falls to half at 110 nm, following an error function with a standard deviation of 40 nm; a loss reaching deeper can widen the edge instead. For recovery, let a still-crystalline zone lose stored hits one at a time at the rate $1/(1000\ \mathrm{s})$, whatever number it holds, during an implant of 200 s. The width is then 13.8 nm, and the midpoint moves 0.8 nm towards the surface. If instead each stored hit decays with a lifetime of 1000 s, the width is 14.0 nm and the shift 1.5 nm. This lifetime is assumed; a hotter target with faster recovery needs its own calculation. Sputtering two atoms per ion removes 0.05 nm, which is negligible here.

For this example, then, $\sqrt{m+1}/|n'|$ is accurate to about one per cent as a solution of the equal-hit model, while the spread of damage between hits can alter the width by tens of per cent. The remaining printed values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
ion energy 100 keV
damage peak depth 80 nm, spread 45 nm
peak hit cross-section 8.0 nm^2
peak damage energy 450 eV/nm per ion
damage energy per ion 48.8 keV
atom density of quartz 79.7 nm^-3
energy for M hits 2.82 eV/atom
fluence 2.0e+14 cm^-2 = 2.0 nm^-2
required hits M = 4, m = 3
mean hits at peak 16.00
M=1: mean 1.0000, variance 1.0000 (hits)
M=4: mean 4.0000, variance 4.0000 (hits)
M=9: mean 9.0000, variance 9.0000 (hits)
interface depth (n = M) 154.93 nm
hit gradient there -0.14801 nm^-1
second derivative 0.003501 nm^-2
third derivative 1.6622e-05 nm^-3
simple width W0 13.513 nm
curvature parameter 0.320
correction coefficient c 0.0514
corrected width 13.686 nm
full numerical width W 13.687 nm
half-amorphous depth 157.21 nm
84.13 % depth 143.47 nm, 15.87 % depth 170.84 nm
random ions: fractions 0.8434, 0.1654
10-90 % width 35.26 nm
inverse maximum slope 34.04 nm
fixed interface depth:
  M=1: W 28.375 nm, W/W0 1.04993, 1+c/M 1.05137
  M=4: W 13.687 nm, W/W0 1.01289, 1+c/M 1.01284
  M=16: W 6.778 nm, W/W0 1.00322, 1+c/M 1.00321
  M=64: W 3.381 nm, W/W0 1.00080, 1+c/M 1.00080
  M=256: W 1.689 nm, W/W0 1.00020, 1+c/M 1.00020
M=256: 10-90 % width / W0 2.5638
M=256: inverse slope / W0 2.5068
double fluence: middle 173.64 nm, W 11.244 nm
low fluence 6.0e+13 cm^-2:
  peak amorphous fraction 0.706
  W0 (not valid here) 37.3 nm
neglected effects (middle, W):
  unequal hits 158.35 nm, 19.21 nm
  recovery 156.43 nm, 13.83 nm
    flux 1e+12 cm^-2 s^-1, lifetime 1000 s
    implant time 200 s
  swelling 182.91 nm, 14.91 nm
    densities 2.65, 2.25 g/cm^3
    volume increase 17.8 %
  electronic 10 % 158.56 nm, 13.38 nm
  channelled 5 % 158.87 nm, 15.14 nm
  sputtered depth 0.050 nm (2 atoms per ion)
\end{verbatim}
